# From Landau-Lifshitz relaxation rate to Gilbert constant for nickel: test program

```python
"""Landau-Lifshitz relaxation parameter to Gilbert constant, for nickel.

Result under test: alpha = lambda / (gamma M) in Gaussian units, where
  dM/dt = -gamma M x H - (lambda/M^2) M x (M x H)        (Landau-Lifshitz)
  dM/dt = -gamma_G M x H + (alpha/M) M x dM/dt           (Gilbert)
and gamma_G = gamma (1 + alpha^2).
M: magnetization, emu/cm^3; H: field, Oe; lambda: relaxation parameter, 1/s;
gamma = g mu_B / hbar: gyromagnetic ratio, rad/(s Oe).
Film tests: static field in plane (x), film normal z, field -4 pi m_z.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Inputs of the exercise
lam = 2.5e8
M = 490.0
g = 2.18
mu_B = const.physical_constants["Bohr magneton"][0]
gamma_SI = g * mu_B / const.hbar          # rad/(s T)
gamma = gamma_SI * 1e-4                   # rad/(s Oe)
alpha = lam / (gamma * M)


def ll_rate(mag, field, gyro, relax, length):
    """Right side of the Landau-Lifshitz equation."""
    torque = np.cross(mag, field)
    return -gyro * torque - relax / length**2 * np.cross(mag, torque)


def gilbert_rate(mag, field, gyro, damping, length):
    """Solve the implicit Gilbert equation for dM/dt as a linear system."""
    x, y, z = mag
    cross_matrix = np.array([[0, -z, y], [z, 0, -x], [-y, x, 0]])
    system = np.eye(3) - damping / length * cross_matrix
    return np.linalg.solve(system, -gyro * np.cross(mag, field))


def close(a, b, rel):
    return np.linalg.norm(np.asarray(a) - b) <= rel * np.linalg.norm(b)


# Equivalence of the two equations, at weak and at strong damping
direction = np.array([0.36, -0.48, 0.80])
mag_vec = M * direction
field_vec = np.array([700.0, 250.0, -400.0])
for factor in (1.0, 30.0):
    a_test = factor * lam / (gamma * M)
    from_gilbert = gilbert_rate(mag_vec, field_vec,
                                gamma * (1 + a_test**2), a_test, M)
    from_ll = ll_rate(mag_vec, field_vec, gamma, factor * lam, M)
    assert close(from_gilbert, from_ll, 1e-10)

# Other convention: g fixes the Gilbert gyromagnetic ratio
ratio = lam / (gamma * M)
alpha_other = 2 * ratio / (1 + np.sqrt(1 - 4 * ratio**2))
from_gilbert = gilbert_rate(mag_vec, field_vec, gamma, alpha_other, M)
from_ll = ll_rate(mag_vec, field_vec, gamma / (1 + alpha_other**2), lam, M)
assert close(from_gilbert, from_ll, 1e-10)

# Damping read from a trajectory that starts at a large angle
H_uniform = 1000.0
t_end = 2e-9
start = M * np.array([np.sin(np.pi / 3), 0.0, np.cos(np.pi / 3)])
path = solve_ivp(
    lambda t, v: ll_rate(v, np.array([0, 0, H_uniform]), gamma, lam, M),
    (0, t_end), start, method="DOP853", rtol=1e-10, atol=1e-8,
    t_eval=np.linspace(0, t_end, 401))
assert path.success
theta = np.arctan2(np.hypot(path.y[0], path.y[1]), path.y[2])
phi = np.unwrap(np.arctan2(path.y[1], path.y[0]))
log_fall = np.log(np.tan(theta[0] / 2) / np.tan(theta[-1] / 2))
alpha_path = log_fall / (phi[-1] - phi[0])
rate_path = log_fall / t_end
rate_uniform = lam * H_uniform / M
assert close(alpha_path, alpha, 1e-6)
assert close(rate_path, rate_uniform, 1e-6)

# SI form: same motion, lambda larger by 4 pi, same alpha
mu0 = const.mu_0
M_SI = M * 1e3
lam_SI = 4 * np.pi * lam
rate_SI = ll_rate(mag_vec * 1e3, field_vec * 1e3 / (4 * np.pi),
                  gamma_SI * mu0, lam_SI, M_SI)
assert close(rate_SI / 1e3, ll_rate(mag_vec, field_vec, gamma, lam, M), 1e-7)
alpha_SI = lam_SI / (gamma_SI * mu0 * M_SI)
assert close(alpha_SI, alpha, 1e-7)
alpha_wrong = lam / (gamma * 4 * np.pi * M)

# Film magnetized in its plane
freq = 10e9
omega = 2 * np.pi * freq
four_pi_M = 4 * np.pi * M


def film_rate(my, mz, hy, H):
    field = np.array([H, hy, -4 * np.pi * mz])
    return ll_rate(np.array([M, my, mz]), field, gamma, lam, M)[1:]


def linearized(H):
    """Central differences of the full equation about equilibrium."""
    s = 1e-3 * M
    col_y = (film_rate(s, 0, 0, H) - film_rate(-s, 0, 0, H)) / (2 * s)
    col_z = (film_rate(0, s, 0, H) - film_rate(0, -s, 0, H)) / (2 * s)
    drive = (film_rate(0, 0, 1, H) - film_rate(0, 0, -1, H)) / 2
    return np.column_stack([col_y, col_z]), drive


def absorption(H):
    jac, drive = linearized(H)
    response = np.linalg.solve(1j * omega * np.eye(2) - jac, drive)
    return -response[0].imag


H_res = -four_pi_M / 2 + np.hypot(four_pi_M / 2, omega / gamma)
width = 2 * alpha * omega / gamma
peak = minimize_scalar(lambda H: -absorption(H), method="bounded",
                       bounds=(H_res - 400, H_res + 400),
                       options={"xatol": 1e-4})
H_peak, half = peak.x, -peak.fun / 2
low = brentq(lambda H: absorption(H) - half, H_peak - 500, H_peak)
high = brentq(lambda H: absorption(H) - half, H_peak, H_peak + 500)
width_num = high - low
# Closed forms are leading order in damping: corrections near 0.1 percent
assert close(H_peak, H_res, 5e-3)
assert close(width_num, width, 5e-3)
ring_rate = lam * (2 * H_res + four_pi_M) / (2 * M)
eigenvalues = np.linalg.eigvals(linearized(H_res)[0])
assert np.allclose(-eigenvalues.real, ring_rate, rtol=1e-4)

# Neglected effect: eddy currents in the film
thickness = 50e-9
resistivity = 10e-8                       # ohm m
sigma = 1 / resistivity
alpha_eddy = gamma_SI * mu0**2 * M_SI * sigma * thickness**2 / 12
n = 400
dz = thickness / n
second_diff = (np.diag(-2 * np.ones(n - 1)) + np.diag(np.ones(n - 2), 1)
               + np.diag(np.ones(n - 2), -1)) / dz**2
k2 = 1j * omega * mu0 * sigma
h_inside = np.linalg.solve(second_diff - k2 * np.eye(n - 1),
                           k2 * np.ones(n - 1))
mean_h = h_inside.sum() * dz / thickness  # field per unit magnetization
alpha_eddy_num = -mean_h.imag * gamma_SI * mu0 * M_SI / omega
assert close(alpha_eddy_num, alpha_eddy, 1e-3)

# Neglected effect: fall of M with temperature, spin-1/2 mean field
T_curie, T_room, T_hot = 630.0, 300.0, 358.0


def reduced_M(T):
    return brentq(lambda m: m - np.tanh(m * T_curie / T), 0.1, 1.0)


def free_energy(m, T):
    p, q = (1 + m) / 2, (1 - m) / 2
    return -T_curie * m**2 / 2 + T * (p * np.log(p) + q * np.log(q))


for T in (T_room, T_hot):
    best = minimize_scalar(free_energy, args=(T,), method="bounded",
                           bounds=(0.1, 0.99999), options={"xatol": 1e-9})
    assert close(best.x, reduced_M(T), 1e-5)
M_ratio = reduced_M(T_hot) / reduced_M(T_room)
alpha_hot = lam / (gamma * M * M_ratio)

# Neglected effect: inhomogeneous width mistaken for damping
width_extra = 20.0
alpha_extra = gamma * width_extra / (2 * omega)

print(f"lambda = {lam:.2e} 1/s")
print(f"M = {M:.0f} emu/cm^3")
print(f"g = {g:.2f}")
print(f"gamma = {gamma:.4e} rad/(s Oe)")
print(f"gamma M = {gamma * M:.4e} 1/s")
print(f"alpha = lambda/(gamma M) = {alpha:.5f}")
print(f"alpha for lambda 2.45e8 1/s = {2.45e8 / (gamma * M):.5f}")
print(f"alpha for lambda 2.55e8 1/s = {2.55e8 / (gamma * M):.5f}")
print(f"alpha if g fixes gamma_G = {alpha_other:.5f}")
print(f"difference of conventions = {alpha_other - alpha:.2e}")
print(f"gamma_G/gamma - 1 = alpha^2 = {alpha**2:.2e}")
print(f"alpha read from trajectory = {alpha_path:.5f}")
print(f"SI: M = {M_SI:.3e} A/m")
print(f"SI: lambda_SI = {lam_SI:.4e} 1/s")
print(f"SI: gamma mu0 M = {gamma_SI * mu0 * M_SI:.4e} 1/s")
print(f"SI: alpha = {alpha_SI:.5f}")
print(f"mistaken alpha with 4 pi M = {alpha_wrong:.5f}")
print(f"uniform field H = {H_uniform:.0f} Oe")
print(f"decay rate lambda H/M = {rate_uniform:.3e} 1/s")
print(f"decay rate from trajectory = {rate_path:.3e} 1/s")
print(f"decay time in uniform field = {1e9 / rate_uniform:.3f} ns")
print(f"film: frequency = {freq / 1e9:.1f} GHz")
print(f"film: 4 pi M = {four_pi_M:.0f} G")
print(f"film: omega/gamma = {omega / gamma:.0f} Oe")
print(f"film: resonance field, formula = {H_res:.1f} Oe")
print(f"film: resonance field, numerical = {H_peak:.1f} Oe")
print(f"film: full width, formula = {width:.1f} Oe")
print(f"film: full width, numerical = {width_num:.1f} Oe")
print(f"film: ring-down rate = {ring_rate:.3e} 1/s")
print(f"film: ring-down time = {1e9 / ring_rate:.3f} ns")
print(f"eddy: thickness = {thickness * 1e9:.0f} nm")
print(f"eddy: resistivity = {resistivity * 1e8:.0f} uohm cm")
print(f"eddy: alpha_eddy, formula = {alpha_eddy:.3e}")
print(f"eddy: alpha_eddy, numerical = {alpha_eddy_num:.3e}")
print(f"eddy: share of alpha = {100 * alpha_eddy / alpha:.2f} %")
print(f"heat: Curie temperature = {T_curie:.0f} K")
print(f"heat: from {T_room:.0f} K to {T_hot:.0f} K")
print(f"heat: M ratio hot/room = {M_ratio:.4f}")
print(f"heat: alpha at fixed lambda = {alpha_hot:.5f}")
print(f"heat: change of alpha = {100 * (alpha_hot / alpha - 1):.1f} %")
print(f"broadening: extra width = {width_extra:.0f} Oe")
print(f"broadening: false alpha = {alpha_extra:.5f}")
print(f"broadening: share of alpha = {100 * alpha_extra / alpha:.1f} %")
print("success")
```

Running it gives:

```
lambda = 2.50e+08 1/s
M = 490 emu/cm^3
g = 2.18
gamma = 1.9171e+07 rad/(s Oe)
gamma M = 9.3939e+09 1/s
alpha = lambda/(gamma M) = 0.02661
alpha for lambda 2.45e8 1/s = 0.02608
alpha for lambda 2.55e8 1/s = 0.02715
alpha if g fixes gamma_G = 0.02663
difference of conventions = 1.89e-05
gamma_G/gamma - 1 = alpha^2 = 7.08e-04
alpha read from trajectory = 0.02661
SI: M = 4.900e+05 A/m
SI: lambda_SI = 3.1416e+09 1/s
SI: gamma mu0 M = 1.1805e+11 1/s
SI: alpha = 0.02661
mistaken alpha with 4 pi M = 0.00212
uniform field H = 1000 Oe
decay rate lambda H/M = 5.102e+08 1/s
decay rate from trajectory = 5.102e+08 1/s
decay time in uniform field = 1.960 ns
film: frequency = 10.0 GHz
film: 4 pi M = 6158 G
film: omega/gamma = 3277 Oe
film: resonance field, formula = 1417.9 Oe
film: resonance field, numerical = 1416.2 Oe
film: full width, formula = 174.4 Oe
film: full width, numerical = 174.3 Oe
film: ring-down rate = 2.294e+09 1/s
film: ring-down time = 0.436 ns
eddy: thickness = 50 nm
eddy: resistivity = 10 uohm cm
eddy: alpha_eddy, formula = 3.090e-04
eddy: alpha_eddy, numerical = 3.090e-04
eddy: share of alpha = 1.16 %
heat: Curie temperature = 630 K
heat: from 300 K to 358 K
heat: M ratio hot/room = 0.9586
heat: alpha at fixed lambda = 0.02776
heat: change of alpha = 4.3 %
broadening: extra width = 20 Oe
broadening: false alpha = 0.00305
broadening: share of alpha = 11.5 %
success
```
